# Why time-ordered ground-state averages miss the current through a biased level: a program that tests the result

```python
"""Biased resonant level: failure of the time-ordered (in-out) expansion.
Tests: contour Dyson algebra (sympy); determinant and in-out formulas and
I_io = 0 against Fock-space propagation; overlap decay rate, current, true and
in-out occupation against direct propagation; zero-bias control; adiabatic
return with zero current for short leads. Units: hbar = 1, lead hopping = 1 eV."""
import numpy as np
import sympy as sp
from scipy.linalg import expm, eigh
from scipy.integrate import quad
from scipy import constants as sc

eps0, bias, vL2, vR2 = 0.25, 1.6, 0.1, 0.4
w2 = vL2 + vR2
t_fs = sc.hbar / sc.e * 1e15          # hbar/eV in fs
i_uA = sc.e**2 / sc.hbar * 1e6        # e*eV/hbar in microampere

def lam(t, T):
    s = np.abs(t) / T
    return np.where(s < 0.5, 1.0, np.where(s < 1, np.cos(np.pi*(s-0.5))**2, 0.0))

def build(N, V):
    """Index 0 = level, then lead eigenmodes; leads half filled."""
    k = np.arange(1, N+1)*np.pi/(N+1)
    e, amp = -2*np.cos(k), np.sqrt(2/(N+1))*np.sin(k)
    h0 = np.concatenate([[eps0], e+V/2, e-V/2])
    cL, cR = np.zeros(2*N+1), np.zeros(2*N+1)
    cL[1:N+1], cR[N+1:] = np.sqrt(vL2)*amp, np.sqrt(vR2)*amp
    occ = np.concatenate([1+np.arange(N//2), N+1+np.arange(N//2)])
    Vm = np.zeros((2*N+1, 2*N+1))
    Vm[0, :] = cL+cR
    Vm[:, 0] = cL+cR
    return h0, cL, cR, occ, Vm

def half_evolve(N, V, T, dt):
    """Occupied orbitals at t=0: Strang steps on the ramp, exact plateau."""
    h0, cL, cR, occ, Vm = build(N, V)
    n = int(round(T/2/dt)); dt = T/2/n
    w = np.sqrt(w2); u = ((cL+cR)/w).astype(complex)
    ang = w*dt*lam(-T+(np.arange(n)+0.5)*dt, T)
    half = np.exp(-0.5j*h0*dt)[:, None]; full = half*half
    phi = np.eye(2*N+1, dtype=complex)[:, occ]*half
    for j in range(n):
        a, b = phi[0].copy(), u @ phi
        co, si = np.cos(ang[j]), np.sin(ang[j])
        phi += np.outer(u, (co-1)*b - 1j*si*a)
        phi[0] = co*a - 1j*si*b
        phi *= full if j < n-1 else half
    E, W = eigh(np.diag(h0)+Vm)
    return W @ (np.exp(-0.5j*E*T)[:, None]*(W.T @ phi)), cL

def run(N, V, T, dt):
    phi, cL = half_evolve(N, V, T, dt)
    S = phi.T @ phi                   # U(T,0) = U(0,-T)^T, tested in Fock space
    row = phi[0] @ phi.conj().T       # rho_{d,k}
    return (2*np.linalg.slogdet(S)[1], -2*(cL @ row).imag, row[0].real,
            phi[0] @ np.linalg.solve(S, phi[0]))

# ---- 1. contour Dyson equation in the window
y, Lm = sp.symbols('y Lm', real=True)
GL, GR = sp.symbols('GL GR', positive=True)
Sr, Sa = Lm-sp.I*(GL+GR)/2, Lm+sp.I*(GL+GR)/2
Sl, Sg = sp.I*GL, -sp.I*GR
Gm = sp.Matrix([[y-(Sr+Sl), Sl], [Sg, -y-(Sl-Sa)]]).inv()
Gr, Ga, Gn = 1/(y-Sr), 1/(y-Sa), 1/(y-Sr-Sl)
assert sp.simplify(Gm[0, 1]-Gr*Sl*Ga) == 0
assert sp.simplify(Gm[0, 0]-Gr-Gr*Sl*Ga) == 0
assert sp.simplify(Gm[0, 0]-(1-GL*GR*Gr*Ga)*Gn) == 0

# ---- 2. Fock-space brute force, 2+1+2 orbitals, both halves run forward
h0, cL, cR, occ, Vm = build(2, bias)
def annihilator(i):
    m = np.eye(1)
    for j in range(5):
        m = np.kron(m, np.diag([1., -1.]) if j < i else
                    (np.array([[0., 1.], [0., 0.]]) if j == i else np.eye(2)))
    return m
c = [annihilator(i) for i in range(5)]
H0F = sum(h0[i]*c[i].T @ c[i] for i in range(5))
VF = sum(Vm[i, j]*c[i].T @ c[j] for i in range(5) for j in range(5))
end = sum(cL[i]/np.sqrt(vL2)*c[i] for i in range(5))
HU = c[0].T @ c[0] @ end.T @ end      # n_d * n_(left end site)
IF = 1j*sum(cL[k]*(c[k].T @ c[0]-c[0].T @ c[k]) for k in range(5))
psi0 = c[occ[0]].T @ c[occ[1]].T @ np.eye(32)[0]
Tf, nf = 3.0, 60
def halves(A, B):
    out = []
    for t0 in (-Tf, 0.0):
        U = np.eye(len(A), dtype=complex)
        for j in range(nf):
            U = expm(-1j*Tf/nf*(A+float(lam(t0+(j+.5)*Tf/nf, Tf))*B)) @ U
        out.append(U)
    return out
u1, u2 = halves(np.diag(h0), Vm)
Phi, PsiD = u1[:, occ], u2[occ, :]
assert np.abs(PsiD-Phi.T).max() < 1e-10
assert np.abs(half_evolve(2, bias, Tf, 0.05)[0]-Phi).max() < 2e-3   # O(dt^2)
rho_io = Phi @ np.linalg.solve(PsiD @ Phi, PsiD)
print(f"inputs: eps0={eps0} eV, bias={bias} V, vL^2={vL2}, vR^2={vR2} eV^2, hop=1 eV")
print(f"hbar/eV = {t_fs:.4f} fs; current unit e*eV/hbar = {i_uA:.2f} uA")
for Uint in (0.0, 0.5):
    U1, U2 = halves(H0F, VF+Uint*HU)
    ket, bra = U1 @ psi0, psi0 @ U2
    ov = bra @ ket
    if Uint == 0:
        assert abs(ov-np.linalg.det(PsiD @ Phi)) < 1e-10
        assert max(abs(bra @ c[j].T @ c[i] @ ket/ov-rho_io[i, j])
                   for i in range(5) for j in range(5)) < 1e-10
    It, Iio = (ket.conj() @ IF @ ket).real, abs(bra @ IF @ ket/ov)
    assert Iio < 1e-10 and abs(It) > 1e-3
    print(f"Fock 2+1+2, T=3, U={Uint} eV: |<S>|^2={abs(ov)**2:.4f}, "
          f"I={It:.4f} eV/hbar, |I_io|<1e-10")

# ---- 3. steady-state formulas by quadrature
def gsurf(z):
    if abs(z) < 2:
        return (z-1j*np.sqrt(4-z*z))/2
    return (z-np.sign(z)*np.sqrt(z*z-4))/2+0j
def parts(e, V, l2=1.0):
    sL, sR = l2*vL2*gsurf(e-V/2), l2*vR2*gsurf(e+V/2)
    gL, gR = -2*sL.imag, -2*sR.imag
    sless = 1j*(gL*(e < V/2)+gR*(e < -V/2))
    gr = 1/(e-eps0-sL-sR)
    return gL, gR, gr, sless, 1/(e-eps0-sL-sR-sless), gL*gR*abs(gr)**2
def integrate(f, V):
    ed = sorted({-V/2-2, V/2-2, -V/2, V/2})
    return sum(quad(f, a, b, limit=200)[0] for a, b in zip(ed, ed[1:]))/(2*np.pi)
def occupations(V):
    nt = integrate(lambda e: parts(e, V)[3].imag*abs(parts(e, V)[2])**2, V)
    d = lambda e: -1j*(parts(e, V)[4]-parts(e, V)[2])
    return nt, integrate(lambda e: d(e).real, V)+1j*integrate(lambda e: d(e).imag, V)
def resonance(l2):
    return (eps0+l2*(vR2-vL2)*bias/4)/(1-l2*w2/2)
def rate(l2):
    r0, b0 = resonance(l2), l2*w2     # e = r0 + b0 tan(theta) resolves the peak
    f = lambda th: np.log1p(-parts(r0+b0*np.tan(th), bias, l2)[5])*b0/np.cos(th)**2
    return quad(f, np.arctan((-bias/2-r0)/b0), np.arctan((bias/2-r0)/b0),
                limit=200)[0]/(2*np.pi)
assert all(parts(e, bias)[1] > parts(e, bias)[0] for e in np.linspace(-.79, .79, 50))
er = resonance(1.0)
gL, gR, gr, sl, gn, tr = parts(er, bias)
gt = gr+abs(gr)**2*sl
print(f"resonance {er:.4f} eV: GamL={gL:.4f}, GamR={gR:.4f} eV, transmission={tr:.4f}")
print(f"  a={(gR-gL)/2:.4f}, b={(gR+gL)/2:.4f} eV; Im G^T={gt.imag:.4f}, "
      f"Im G_naive={gn.imag:.4f} 1/eV")
R1 = rate(1.0)
xs, ws = np.polynomial.legendre.leggauss(24)
Rramp = sum(w*rate(float(lam(0.75+x/4, 1.0))**2) for x, w in zip(xs, ws))/2
Rbar = (R1+Rramp)/2
Ild = quad(lambda e: parts(e, bias)[5], -bias/2, bias/2)[0]/(2*np.pi)
print(f"plateau rate R={R1:.5f} eV/hbar; 1/|R|={t_fs/abs(R1):.3f} fs")
print(f"ramp-average R={Rramp:.5f}, whole-profile average={Rbar:.5f} eV/hbar")
print(f"Landauer I={Ild:.5f} eV/hbar = {Ild*i_uA:.2f} uA (one spin)")

# ---- 4. direct propagation, N = 4T
for V in (bias, 0.0):
    nt, nio = occupations(V)
    r1, r2 = run(200, V, 50.0, 0.1), run(400, V, 100.0, 0.1)
    print(f"--- bias {V} V: formula n={nt:.4f}, n_io={nio.real:.4f}{nio.imag:+.4f}i")
    for T, r in ((50, r1), (100, r2)):
        print(f"T={T} ({T*t_fs:.1f} fs), N={4*T}: ln|<S>|^2={r[0]:.4f}, I={r[1]:.5f}, "
              f"n={r[2]:.4f}, n_io={r[3].real:.4f}{r[3].imag:+.4f}i")
    ext = 2*r2[3]-r1[3]               # removes any 1/T term
    print(f"n_io extrapolated = {ext.real:.4f}{ext.imag:+.4f}i")
    assert abs(r2[2]-nt) < 2e-3 and abs(ext-nio) < 4e-3
    if V > 0:
        slope = (r2[0]-r1[0])/100.0   # total durations 200 and 100
        print(f"slope of ln|<S>|^2={slope:.5f} vs {Rbar:.5f} eV/hbar; "
              f"|<S>|^2(T=100)={np.exp(r2[0]):.2e}")
        assert abs(slope/Rbar-1) < 0.02 and abs(r2[1]/Ild-1) < 0.01
        assert abs(r2[3]-r2[2]) > 0.05
    else:
        M, P = 4096, 401.0
        ph = 2*np.arctan(lam((np.arange(M)/M-0.5)*P, 100.0)**2*w2/eps0)
        fm = np.fft.fft(ph)/M
        C = -np.sum(np.arange(1, M//2)*np.abs(fm[1:M//2])**2)
        print(f"delta={ph.max()/2:.4f} rad; Szego ln|<S>|^2={C:.4f}, "
              f"|<S>|^2={np.exp(C):.4f}")
        assert abs(nio-nt) < 1e-6
        assert abs(r2[0]/C-1) < 0.10 and abs(r2[0]-r1[0]) < 0.10*abs(C)
        assert abs(r2[3].imag) < 0.65*abs(r1[3].imag)

# ---- 5. opposite order of limits: short leads, very slow switching
e6, occ6 = build(6, bias)[0], build(6, bias)[3]
top, low = e6[occ6].max(), np.delete(e6, occ6).min()
assert top > low                      # Phi0 is an excited state of H0
ra = run(6, bias, 2000.0, 0.05)
print(f"N=6: highest filled {top:.4f} eV, lowest empty {low:.4f} eV")
print(f"N=6, T=2000: 1-|<S>|^2={1-np.exp(ra[0]):.1e}, I={ra[1]:.1e} eV/hbar, "
      f"n={ra[2]:.4f}, n_io={ra[3].real:.4f}{ra[3].imag:+.4f}i")
assert np.exp(ra[0]) > 0.999 and abs(ra[1]) < 0.05*Ild and abs(ra[3]-ra[2]) < 0.01

# ---- 6. wide window, constant widths
g1, g2 = 0.2, 0.8
a, b = (g2-g1)/2, (g1+g2)/2
full_line = lambda f: quad(f, -np.inf, np.inf, limit=300)[0]/(2*np.pi)
Rw = full_line(lambda x: np.log1p(-g1*g2/(x*x+b*b)))
nw = full_line(lambda x: g1/(x*x+b*b))
nwio = full_line(lambda x: (g1/((x+1j*a)*(x+1j*b))).real)
assert abs(Rw+g1) < 1e-6 and abs(nw-g1/(g1+g2)) < 1e-6 and abs(nwio) < 1e-6
print(f"wide window GamL={g1}, GamR={g2} eV: R={Rw:.4f} eV/hbar, "
      f"n={nw:.4f}, n_io={abs(nwio):.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
inputs: eps0=0.25 eV, bias=1.6 V, vL^2=0.1, vR^2=0.4 eV^2, hop=1 eV
hbar/eV = 0.6582 fs; current unit e*eV/hbar = 243.41 uA
Fock 2+1+2, T=3, U=0.0 eV: |<S>|^2=0.5753, I=0.1128 eV/hbar, |I_io|<1e-10
Fock 2+1+2, T=3, U=0.5 eV: |<S>|^2=0.5753, I=0.1142 eV/hbar, |I_io|<1e-10
resonance 0.4933 eV: GamL=0.1976, GamR=0.6102 eV, transmission=0.7392
  a=0.2063, b=0.4039 eV; Im G^T=-1.2644, Im G_naive=-4.8475 1/eV
plateau rate R=-0.15820 eV/hbar; 1/|R|=4.161 fs
ramp-average R=-0.06385, whole-profile average=-0.11102 eV/hbar
Landauer I=0.10494 eV/hbar = 25.54 uA (one spin)
--- bias 1.6 V: formula n=0.2479, n_io=-0.0387+0.0330i
T=50 (32.9 fs), N=200: ln|<S>|^2=-11.1737, I=0.10495, n=0.2479, n_io=-0.0397+0.0348i
T=100 (65.8 fs), N=400: ln|<S>|^2=-22.2840, I=0.10495, n=0.2479, n_io=-0.0391+0.0340i
n_io extrapolated = -0.0386+0.0331i
slope of ln|<S>|^2=-0.11110 vs -0.11102 eV/hbar; |<S>|^2(T=100)=2.10e-10
--- bias 0.0 V: formula n=0.3256, n_io=0.3256+0.0000i
T=50 (32.9 fs), N=200: ln|<S>|^2=-0.7435, I=-0.00000, n=0.3256, n_io=0.3258+0.0088i
T=100 (65.8 fs), N=400: ln|<S>|^2=-0.7119, I=-0.00000, n=0.3256, n_io=0.3256+0.0044i
n_io extrapolated = 0.3254+0.0001i
delta=1.1071 rad; Szego ln|<S>|^2=-0.7156, |<S>|^2=0.4889
N=6: highest filled 0.3550 eV, lowest empty -0.3550 eV
N=6, T=2000: 1-|<S>|^2=1.2e-06, I=-9.0e-05 eV/hbar, n=0.2143, n_io=0.2143+0.0001i
wide window GamL=0.2, GamR=0.8 eV: R=-0.2000 eV/hbar, n=0.2000, n_io=0.0000
ALL CHECKS PASSED
```
